# Separating thermal expansion from the explicit anharmonic shift of a phonon: verification in Python

```python
"""
Result under test: the constant-pressure shift of a phonon line splits into
an expansion part w1*(exp(-gamma*beta*dT)-1) and an explicit part that would
remain at fixed volume. For the example the explicit part is near -4.4 cm^-1.

w1, w2 : line positions before and after heating (cm^-1)
gamma  : mode Grueneisen parameter, -(d ln w / d ln V) at fixed temperature
beta   : volumetric expansion coefficient (1/K); dT : temperature rise (K)
u      : ln(V/V0), logarithmic volume strain
chi    : anharmonic constant in E_n = w(n+1/2) - chi(n+1/2)^2 (cm^-1)

The separation is tested on a Morse oscillator coupled to volume. Its levels
come from diagonalization and its volume from minimum free energy. Its line
position is the centroid of the fundamental band (transitions n to n+1). At
fixed volume the transition energies do not depend on temperature: heating only
moves weight into the hot bands, so the model's explicit shift is a shift of
this centroid. The peak maximum moves far less when the linewidth is comparable
to the hot-band spacing 2*chi or smaller.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

KB = const.k / (const.h * const.c * 100.0)          # cm^-1 per K
MEV = const.h * const.c * 100.0 / const.e * 1000.0  # meV per cm^-1

# Worked example
w1, total = 500.0, -8.0
T1, T2 = 300.0, 600.0
gamma, beta = 1.2, 2.0e-5
dT = T2 - T1
w2 = w1 + total


def expansion_shift(w, g, strain):
    return w * np.expm1(-g * strain)


strain = beta * dT
linear_exp = -w1 * gamma * strain
linear_explicit = total - linear_exp
full_exp = expansion_shift(w1, gamma, strain)
explicit_final_volume = total - full_exp
explicit_initial_volume = w2 * np.exp(gamma * strain) - w1

# Integrate the two differential definitions without using the exponential.
def expansion_rates(temperature, state):
    volume, frequency = state
    volume_rate = beta * volume
    return [volume_rate, -gamma * frequency / volume * volume_rate]


path = solve_ivp(expansion_rates, (T1, T2), [1.0, w1], rtol=1e-10, atol=1e-12)
assert abs(path.y[1, -1] - w1 - full_exp) < 1e-5
assert abs(linear_explicit + 4.4) < 0.05
assert abs(explicit_final_volume + 4.4) < 0.05
assert abs(explicit_initial_volume + 4.4) < 0.05

# Morse oscillator on a sinc grid; x is the dimensionless displacement.
OMEGA, GAMMA0, STIFFNESS, CHI = 500.0, 1.2, 35000.0, 3.0
x = np.linspace(-8.0, 16.0, 121)
dx = x[1] - x[0]
index = np.arange(len(x))
separation = index[:, None] - index[None, :]
safe = np.where(separation == 0, 1, separation)
p_squared = np.where(separation == 0, np.pi**2 / 3.0,
                     2.0 * (-1.0) ** np.abs(separation) / safe**2) / dx**2
LEVELS = 18


def oscillator(T, u, chi):
    """Return fundamental-band centroid, free energy and mean potential energy."""
    depth = OMEGA**2 / (4.0 * chi)
    steepness = np.sqrt(OMEGA / (2.0 * depth))
    potential = (depth * np.exp(-2.0 * GAMMA0 * u)
                 * (1.0 - np.exp(-steepness * x))**2)
    energy, states = np.linalg.eigh(0.5 * OMEGA * p_squared
                                    + np.diag(potential))
    energy, states = energy[:LEVELS], states[:, :LEVELS]
    boltzmann = np.exp(-(energy - energy[0]) / (KB * T))
    partition = boltzmann.sum()
    population = boltzmann / partition
    dipole = np.sum(states[:, :-1] * x[:, None] * states[:, 1:], axis=0)
    weight = dipole**2 * (population[:-1] - population[1:])
    centroid = np.sum(weight * np.diff(energy)) / weight.sum()
    free_energy = energy[0] - KB * T * np.log(partition)
    mean_potential = np.sum(population * (potential @ states**2))
    return centroid, free_energy, mean_potential


def equilibrium_strain(T, chi):
    u = 0.0
    for _ in range(14):
        u = 2.0 * GAMMA0 * oscillator(T, u, chi)[2] / STIFFNESS
    return u


def measured_gamma(T, u, chi, h=1e-3):
    upper = oscillator(T, u + h, chi)[0]
    lower = oscillator(T, u - h, chi)[0]
    return -np.log(upper / lower) / (2.0 * h)


u1, u2 = equilibrium_strain(T1, CHI), equilibrium_strain(T2, CHI)

# The chosen volume must be a stationary point of the total free energy.
h = 1e-3
for T, u in ((T1, u1), (T2, u2)):
    slope = (oscillator(T, u + h, CHI)[1]
             - oscillator(T, u - h, CHI)[1]) / (2.0 * h)
    assert abs(STIFFNESS * u + slope) < 0.02

model_w1 = oscillator(T1, u1, CHI)[0]
model_w2 = oscillator(T2, u2, CHI)[0]
model_total = model_w2 - model_w1
g1, g2 = measured_gamma(T1, u1, CHI), measured_gamma(T2, u1, CHI)
recovered_final = model_total - expansion_shift(model_w1, g1, u2 - u1)
recovered_initial = model_w2 * np.exp(g2 * (u2 - u1)) - model_w1
direct_final = model_w2 - oscillator(T1, u2, CHI)[0]
direct_initial = oscillator(T2, u1, CHI)[0] - model_w1
# Remaining differences come from the slight volume dependence of gamma.
assert abs(recovered_final - direct_final) < 0.01
assert abs(recovered_initial - direct_initial) < 0.01
assert direct_final < -2.0

# A nearly harmonic control softens by expansion, with almost no explicit part.
CONTROL_CHI = CHI / 1000.0
c1 = equilibrium_strain(T1, CONTROL_CHI)
c2 = equilibrium_strain(T2, CONTROL_CHI)
control_w1 = oscillator(T1, c1, CONTROL_CHI)[0]
control_total = oscillator(T2, c2, CONTROL_CHI)[0] - control_w1
control_gamma = measured_gamma(T1, c1, CONTROL_CHI)
control_explicit = control_total - expansion_shift(
    control_w1, control_gamma, c2 - c1)
assert control_total < -2.0 and abs(control_explicit) < 0.02

# Leading anharmonic formula against diagonalization at fixed volume.
def bose(T):
    return 1.0 / np.expm1(OMEGA / (KB * T))


def fixed_volume_pair(chi):
    numerical = oscillator(T2, 0.0, chi)[0] - oscillator(T1, 0.0, chi)[0]
    leading = -4.0 * chi * (bose(T2) - bose(T1))
    return numerical, leading


numerical_shift, leading_shift = fixed_volume_pair(CHI)
weak_numerical, weak_leading = fixed_volume_pair(CHI / 8.0)
error_strong = abs(numerical_shift / leading_shift - 1.0)
error_weak = abs(weak_numerical / weak_leading - 1.0)
# The omitted terms are about 8*chi/OMEGA in relative size here and must
# shrink with chi.
assert error_strong < 0.12 and error_weak < 0.02
assert error_weak < error_strong / 4.0

# Standard errors: quadrature against sampling of the full expression.
sd_line, sd_gamma, sd_beta = 0.5, 0.2, 0.1 * beta
part_lines = np.sqrt(2.0) * sd_line
part_gamma = w1 * beta * dT * sd_gamma
part_beta = w1 * gamma * dT * sd_beta
sd_explicit = np.sqrt(part_lines**2 + part_gamma**2 + part_beta**2)
rng = np.random.default_rng(12)
count = 300000
s1 = rng.normal(w1, sd_line, count)
s2 = rng.normal(w2, sd_line, count)
sg = rng.normal(gamma, sd_gamma, count)
sb = rng.normal(beta, sd_beta, count)
samples = s2 - s1 * np.exp(-sg * sb * dT)
# One percent covers sampling noise and the small nonlinear terms.
assert abs(samples.std() / sd_explicit - 1.0) < 0.01

# Film clamped in its plane to a thick substrate, free along its normal.
alpha_substrate, poisson, shear_coefficient = 3.0e-6, 0.3, 0.5
alpha_film = beta / 3.0
beta_clamped = (beta - 2.0 * (1.0 - 2.0 * poisson) / (1.0 - poisson)
                * (alpha_film - alpha_substrate))
lame = poisson / ((1.0 + poisson) * (1.0 - 2.0 * poisson))
shear = 1.0 / (2.0 * (1.0 + poisson))


def elastic_energy(normal_strain_per_thousand):
    in_plane = (alpha_substrate - alpha_film) * dT * 1000.0
    normal = normal_strain_per_thousand - alpha_film * dT * 1000.0
    trace = 2.0 * in_plane + normal
    return 0.5 * lame * trace**2 + shear * (2.0 * in_plane**2 + normal**2)


normal_strain = minimize_scalar(elastic_energy).x / 1000.0
numerical_beta = 2.0 * alpha_substrate + normal_strain / dT
assert abs(numerical_beta / beta_clamped - 1.0) < 1e-5
clamped_exp = expansion_shift(w1, gamma, beta_clamped * dT)
clamped_explicit = total - clamped_exp
uniaxial_strain = normal_strain - alpha_substrate * dT
uniaxial_shift = -w1 * shear_coefficient * uniaxial_strain
gamma_drift_shift = -w1 * (g2 - g1) * strain
wrong_explicit = total - expansion_shift(w1, gamma, 3.0 * strain)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Initial line position", w1, "cm^-1", 1)
show("Final line position", w2, "cm^-1", 1)
show("Total shift", total, "cm^-1", 1)
show("Initial temperature", T1, "K", 0)
show("Final temperature", T2, "K", 0)
show("Grueneisen parameter", gamma, "", 1)
show("Volumetric expansion", beta * 1e6, "10^-6/K", 1)
show("Volume strain", strain * 100, "percent", 2)
show("Expansion shift, first order", linear_exp, "cm^-1")
show("Explicit shift, first order", linear_explicit, "cm^-1")
show("Explicit shift, first order", linear_explicit * MEV, "meV")
show("Explicit share of total", 100 * linear_explicit / total, "percent", 1)
show("Expansion shift, exponential", full_exp, "cm^-1")
show("Explicit shift at final volume", explicit_final_volume, "cm^-1")
show("Explicit shift at initial volume", explicit_initial_volume, "cm^-1")
show("Explicit if beta misread as linear", wrong_explicit, "cm^-1")
show("Model harmonic frequency at u=0", OMEGA, "cm^-1", 1)
show("Model harmonic Grueneisen parameter", GAMMA0, "", 1)
show("Model anharmonic constant chi", CHI, "cm^-1", 1)
show("Model elastic stiffness per mode", STIFFNESS, "cm^-1", 0)
show("Model mean expansion", (u2 - u1) / dT * 1e6, "10^-6/K", 2)
show("Model gamma at 300 K", g1, "", 4)
show("Model gamma at 600 K", g2, "", 4)
show("Model total shift", model_total, "cm^-1")
show("Model explicit, final V, recovered", recovered_final, "cm^-1", 4)
show("Model explicit, final V, direct", direct_final, "cm^-1", 4)
show("Model explicit, initial V, recovered", recovered_initial, "cm^-1", 4)
show("Model explicit, initial V, direct", direct_initial, "cm^-1", 4)
show("Near-harmonic control, chi", CONTROL_CHI, "cm^-1", 4)
show("Near-harmonic control, total", control_total, "cm^-1")
show("Near-harmonic control, explicit", control_explicit, "cm^-1", 4)
show("Bose occupation at 300 K", bose(T1), "", 4)
show("Bose occupation at 600 K", bose(T2), "", 4)
show("Fixed-volume shift at u=0, leading", leading_shift, "cm^-1")
show("Fixed-volume shift at u=0, numerical", numerical_shift, "cm^-1")
show("Leading-formula error", error_strong * 100, "percent", 2)
show("Leading-formula error at chi/8", error_weak * 100, "percent", 2)
show("Error from two line positions", part_lines, "cm^-1", 2)
show("Error from gamma (0.2)", part_gamma, "cm^-1", 2)
show("Error from beta (10 percent)", part_beta, "cm^-1", 2)
show("Combined standard error", sd_explicit, "cm^-1", 2)
show("Sampled standard error", samples.std(), "cm^-1", 2)
show("Substrate linear expansion", alpha_substrate * 1e6, "10^-6/K", 1)
show("Free-film linear expansion", alpha_film * 1e6, "10^-6/K", 2)
show("Film Poisson ratio", poisson, "", 1)
show("Clamped volumetric expansion", beta_clamped * 1e6, "10^-6/K", 2)
show("Clamped expansion shift", clamped_exp, "cm^-1", 2)
show("Clamped explicit shift", clamped_explicit, "cm^-1", 2)
show("Clamped uniaxial strain", uniaxial_strain * 100, "percent", 3)
show("Assumed shear coefficient", shear_coefficient, "", 1)
show("Neglected uniaxial shift", uniaxial_shift, "cm^-1", 2)
show("Effect of model gamma drift", gamma_drift_shift, "cm^-1", 3)
print("ALL CHECKS PASSED")
```

Running it gives:

```
Initial line position: 500.0 cm^-1
Final line position: 492.0 cm^-1
Total shift: -8.0 cm^-1
Initial temperature: 300 K
Final temperature: 600 K
Grueneisen parameter: 1.2
Volumetric expansion: 20.0 10^-6/K
Volume strain: 0.60 percent
Expansion shift, first order: -3.600 cm^-1
Explicit shift, first order: -4.400 cm^-1
Explicit shift, first order: -0.546 meV
Explicit share of total: 55.0 percent
Expansion shift, exponential: -3.587 cm^-1
Explicit shift at final volume: -4.413 cm^-1
Explicit shift at initial volume: -4.445 cm^-1
Explicit if beta misread as linear: 2.684 cm^-1
Model harmonic frequency at u=0: 500.0 cm^-1
Model harmonic Grueneisen parameter: 1.2
Model anharmonic constant chi: 3.0 cm^-1
Model elastic stiffness per mode: 35000 cm^-1
Model mean expansion: 19.79 10^-6/K
Model gamma at 300 K: 1.2265
Model gamma at 600 K: 1.2534
Model total shift: -7.839 cm^-1
Model explicit, final V, recovered: -4.3094 cm^-1
Model explicit, final V, direct: -4.3088 cm^-1
Model explicit, initial V, recovered: -4.2639 cm^-1
Model explicit, initial V, direct: -4.2627 cm^-1
Near-harmonic control, chi: 0.0030 cm^-1
Near-harmonic control, total: -3.368 cm^-1
Near-harmonic control, explicit: -0.0041 cm^-1
Bose occupation at 300 K: 0.1000
Bose occupation at 600 K: 0.4316
Fixed-volume shift at u=0, leading: -3.980 cm^-1
Fixed-volume shift at u=0, numerical: -4.184 cm^-1
Leading-formula error: 5.12 percent
Leading-formula error at chi/8: 0.60 percent
Error from two line positions: 0.71 cm^-1
Error from gamma (0.2): 0.60 cm^-1
Error from beta (10 percent): 0.36 cm^-1
Combined standard error: 0.99 cm^-1
Sampled standard error: 0.99 cm^-1
Substrate linear expansion: 3.0 10^-6/K
Free-film linear expansion: 6.67 10^-6/K
Film Poisson ratio: 0.3
Clamped volumetric expansion: 15.81 10^-6/K
Clamped expansion shift: -2.84 cm^-1
Clamped explicit shift: -5.16 cm^-1
Clamped uniaxial strain: 0.204 percent
Assumed shear coefficient: 0.5
Neglected uniaxial shift: -0.51 cm^-1
Effect of model gamma drift: -0.081 cm^-1
ALL CHECKS PASSED
```
